# Depth of a long grinding crack from silicon die strength: a numerical check

```python
# Result under test: a long surface crack of depth a under tension s has
#   K = Y s sqrt(pi a), Y about 1.12, hence a = (K_c / (Y s))**2 / pi,
# which is about 2.3 micrometres for K_c = 0.9 MPa sqrt(m), s = 300 MPa.
# K: stress intensity; K_c: fracture toughness; Y: free-surface factor;
# G: energy released per crack area; E': plane-strain modulus, G = K**2/E'.
# Y comes from an integral equation and, independently, from finite elements.
# In both calculations the crack depth is the unit of length.
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu
from scipy.special import j0


def surface_factors(step):
    """Factors for uniform load and for load proportional to depth."""
    u = np.arange(-30.0, 35.0, step)
    theta = 0.5 * np.pi / (1 + np.exp(-u))
    rest = 0.5 * np.pi / (1 + np.exp(u))
    depth, cosine = np.sin(theta), np.sin(rest)
    weight = step * theta * rest * 2 / np.pi
    y = np.exp(np.arange(-36.0, 20.0, step))
    # y times the stress function on the cut, per unit crack pressure
    cut = -(2 / np.pi) * (y**2 / np.sqrt(1 + y**2))[:, None]
    cut = cut * (cosine**2 * weight) / (y[:, None]**2 + depth**2)
    # crack-line stress caused by clearing the cut (integrated by parts)
    x = depth[:, None]
    clear = (8 / np.pi) * x * y * (x**2 - y**2) / (x**2 + y**2)**3
    feedback = (clear * (step * y)) @ cut
    system = np.eye(len(u)) - feedback

    def factor(pressure):
        return 2 / np.pi * np.sum(weight * pressure)

    uniform = np.ones(len(u))
    first = uniform + feedback @ uniform
    second = uniform + feedback @ first
    return (factor(np.linalg.solve(system, uniform)),
            factor(np.linalg.solve(system, depth)),
            factor(first), factor(second))


def graded(length, smallest=5e-4, ratio=1.1):
    count = int(np.ceil(np.log(1 + length * (ratio - 1) / smallest)
                        / np.log(ratio)))
    d = ratio**np.arange(count + 1) - 1
    return length * d / d[-1]


def elastic_crack(stiffness, free_surface, width=40.0):
    """Finite elements in the upper half; returns integral of p*v for
    uniform and linear pressure, and tip distance and half-opening there."""
    left = 1 - graded(1.0)[::-1]
    x = np.concatenate([left, 1 + graded(width - 1)[1:]])
    y = graded(width)
    nx, ny, tip = len(x), len(y), len(left) - 1
    i, j = np.meshgrid(np.arange(nx - 1), np.arange(ny - 1), indexing="ij")
    i, j = i.ravel(), j.ravel()
    hx, hy = np.diff(x)[i], np.diff(y)[j]
    nodes = np.stack([i * ny + j, (i + 1) * ny + j,
                      (i + 1) * ny + j + 1, i * ny + j + 1], axis=1)
    sx, sy = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])
    element = np.zeros((len(i), 8, 8))
    for gx in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
        for gy in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            dx = sx * (1 + sy * gy) / 2 / hx[:, None]
            dy = sy * (1 + sx * gx) / 2 / hy[:, None]
            strain = np.zeros((len(i), 3, 8))
            strain[:, 0, 0::2] = dx
            strain[:, 1, 1::2] = dy
            strain[:, 2, 0::2] = dy
            strain[:, 2, 1::2] = dx
            part = strain.transpose(0, 2, 1) @ stiffness @ strain
            element += part * (hx * hy / 4)[:, None, None]
    dof = np.empty((len(i), 8), dtype=int)
    dof[:, 0::2], dof[:, 1::2] = 2 * nodes, 2 * nodes + 1
    rows = np.repeat(dof, 8, axis=1).ravel()
    cols = np.tile(dof, (1, 8)).ravel()
    size = 2 * nx * ny
    matrix = coo_matrix((element.ravel(), (rows, cols)),
                        shape=(size, size)).tocsr()
    load = np.zeros((size, 2))
    for k in range(tip):
        h, a, b = x[k + 1] - x[k], x[k], x[k + 1]
        load[2 * k * ny + 1] += [h / 2, h * (2 * a + b) / 6]
        load[2 * (k + 1) * ny + 1] += [h / 2, h * (a + 2 * b) / 6]
    fixed = 2 * np.arange(tip, nx) * ny + 1
    if free_surface:
        hold = np.array([2 * (nx - 1) * ny])
    else:
        hold = 2 * np.arange(ny)
    free = np.setdiff1d(np.arange(size), np.concatenate([fixed, hold]))
    solver = splu(matrix[free][:, free].tocsc(),
                  permc_spec="MMD_AT_PLUS_A")
    motion = np.zeros((size, 2))
    motion[free] = solver.solve(load[free])
    work = np.sum(load * motion, axis=0)
    probe = int(np.argmin(abs(x[:tip] - 0.97)))
    return work[0], work[1], 1 - x[probe], motion[2 * probe * ny + 1, 0]


# Free-surface factors from the integral equation
Y, Y_linear, Y_first, Y_second = surface_factors(0.25)
Y_check, Y_linear_check = surface_factors(0.20)[:2]
assert abs(Y - Y_check) < 1e-6 and abs(Y_linear - Y_linear_check) < 1e-6

# Isotropic finite elements with E' = 1; one per cent allows for width and mesh
ratio = 0.28
isotropic = np.array([[1, ratio, 0], [ratio, 1, 0],
                      [0, 0, (1 - ratio) / 2]]) / (1 - ratio**2)
work, work_linear, r_tip, opening = elastic_crack(isotropic, True)
work_buried = elastic_crack(isotropic, False)[0]
Y_energy = np.sqrt(2 * work / np.pi)
Y_linear_energy = np.sqrt(4 * work_linear / np.pi)
Y_buried = np.sqrt(2 * work_buried / np.pi)
Y_opening = opening / (4 * np.sqrt(r_tip / 2))
assert abs(Y_energy / Y - 1) < 0.01
assert abs(Y_linear_energy / Y_linear - 1) < 0.01
assert abs(Y_buried - 1) < 0.01
# The tip law is only the leading term at finite distance from the tip
assert abs(Y_opening / Y_energy - 1) < 0.03

# Circular crack: half-opening (4/pi) sqrt(1-r^2) must need unit pressure.
# Damping of the oscillating integral leaves an error of order 0.01.
k = np.arange(1, 200001) * 0.02
damped = (np.sin(k) / k - np.cos(k)) * np.exp(-0.005 * k)
circle_pressure = [2 / np.pi * 0.02 * np.sum(damped * j0(k * r))
                   for r in (0.0, 0.3, 0.6)]
assert max(abs(np.array(circle_pressure) - 1)) < 0.02

# Silicon die: SI units inside, engineering units in print
toughness, strength, thickness = 0.9e6, 300e6, 100e-6


def long_depth(k_c, stress, factor):
    return (k_c / (factor * stress))**2 / np.pi


depth = long_depth(toughness, strength, Y)
depth_energy = long_depth(toughness, strength, Y_energy)
depth_buried = long_depth(toughness, strength, 1.0)
depth_circle = np.pi * toughness**2 / (4 * strength**2)
assert abs(depth_energy / depth - 1) < 0.02
assert 2.25e-6 < depth < 2.35e-6


def bending_excess(a):
    factor = Y - 2 * a / thickness * Y_linear
    return factor * strength * np.sqrt(np.pi * a) - toughness


depth_bending = brentq(bending_excess, 0.5 * depth, 2 * depth)

# Rough cubic constants of silicon in GPa, turned to a (110) crack plane.
# Finite width and mesh make the last printed digit of the cubic Y, depth
# and modulus uncertain.
c11, c12, c44 = 166.0, 64.0, 80.0
turned = np.array([[c11, c12, 0], [c12, (c11 + c12 + 2 * c44) / 2, 0],
                   [0, 0, c44]])
cubic_edge = elastic_crack(turned, True)[0]
cubic_buried = elastic_crack(turned, False)[0]
Y_cubic = np.sqrt(cubic_edge / cubic_buried)
depth_cubic = long_depth(toughness, strength, Y_cubic)
modulus = np.pi / (2 * cubic_buried) * 1e9
release = toughness**2 / modulus
release_ev = release / constants.e * constants.angstrom**2
ideal_strength = 0.1 * modulus
tip_zone = (toughness / ideal_strength)**2 / (2 * np.pi)
residual = 50e6
spread = 0.1e6
um = 1e6

print(f"toughness K_c: {toughness/1e6:.1f} MPa sqrt(m)")
print(f"die strength: {strength/1e6:.0f} MPa")
print(f"die thickness (rough typical): {thickness*um:.0f} um")
print(f"surface factor Y, integral equation: {Y:.4f}")
print(f"Y after one correction: {Y_first:.4f}")
print(f"Y after two corrections: {Y_second:.4f}")
print(f"Y from finite-element energy: {Y_energy:.3f}")
print(f"Y from finite-element tip opening: {Y_opening:.3f}")
print(f"tip distance of that opening / depth: {r_tip:.3f}")
print(f"Y with symmetry plane, finite elements: {Y_buried:.3f}")
print(f"linear-load factor, integral equation: {Y_linear:.4f}")
print(f"linear-load factor, finite elements: {Y_linear_energy:.3f}")
print("circular-crack pressure at r/a = 0, 0.3, 0.6 (target 1): "
      + ", ".join(f"{p:.3f}" for p in circle_pressure))
print(f"(K_c/strength)^2: {(toughness/strength)**2*um:.2f} um")
print(f"long surface crack depth: {depth*um:.2f} um")
print(f"same depth converted: {depth/constants.angstrom:.3g} angstrom")
print(f"depth using finite-element Y: {depth_energy*um:.2f} um")
print(f"depth if Y were 1: {depth_buried*um:.2f} um")
print(f"buried circular crack radius: {depth_circle*um:.2f} um")
print(f"depth / die thickness: {depth/thickness:.4f}")
print(f"depth with bending gradient, half-space factors: {depth_bending*um:.2f} um")
print(f"change by gradient: {100*(depth_bending/depth-1):.1f} %")
print(f"rough C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Y with cubic anisotropy: {Y_cubic:.3f}")
print(f"depth with cubic anisotropy: {depth_cubic*um:.2f} um")
print(f"residual stress tried, either sign: {residual/1e6:.0f} MPa")
for sign, name in ((1, "tensile"), (-1, "compressive")):
    value = long_depth(toughness, strength + sign * residual, Y)
    print(f"depth with {name} residual stress: {value*um:.2f} um")
for sign in (-1, 1):
    k_c = toughness + sign * spread
    print(f"depth for K_c = {k_c/1e6:.1f} MPa sqrt(m): "
          f"{long_depth(k_c, strength, Y)*um:.2f} um")
print(f"effective crack modulus: {modulus/1e9:.0f} GPa")
print(f"critical energy release rate: {release:.2f} J/m^2")
print(f"same rate converted: {release_ev:.3f} eV/angstrom^2")
print(f"rough ideal strength: {ideal_strength/1e9:.0f} GPa")
print(f"tip zone beyond linear elasticity: {tip_zone*1e9:.2f} nm")
print(f"tip zone / crack depth: {tip_zone/depth:.1e}")
print("all assertions hold")
```

It prints:

```
toughness K_c: 0.9 MPa sqrt(m)
die strength: 300 MPa
die thickness (rough typical): 100 um
surface factor Y, integral equation: 1.1215
Y after one correction: 1.0947
Y after two corrections: 1.1143
Y from finite-element energy: 1.123
Y from finite-element tip opening: 1.118
tip distance of that opening / depth: 0.031
Y with symmetry plane, finite elements: 1.000
linear-load factor, integral equation: 0.6829
linear-load factor, finite elements: 0.684
circular-crack pressure at r/a = 0, 0.3, 0.6 (target 1): 0.994, 0.993, 0.990
(K_c/strength)^2: 9.00 um
long surface crack depth: 2.28 um
same depth converted: 2.28e+04 angstrom
depth using finite-element Y: 2.27 um
depth if Y were 1: 2.86 um
buried circular crack radius: 7.07 um
depth / die thickness: 0.0228
depth with bending gradient, half-space factors: 2.42 um
change by gradient: 6.2 %
rough C11, C12, C44: 166, 64, 80 GPa
Y with cubic anisotropy: 1.139
depth with cubic anisotropy: 2.21 um
residual stress tried, either sign: 50 MPa
depth with tensile residual stress: 1.67 um
depth with compressive residual stress: 3.28 um
depth for K_c = 0.8 MPa sqrt(m): 1.80 um
depth for K_c = 1.0 MPa sqrt(m): 2.81 um
effective crack modulus: 182 GPa
critical energy release rate: 4.46 J/m^2
same rate converted: 0.279 eV/angstrom^2
rough ideal strength: 18 GPa
tip zone beyond linear elasticity: 0.39 nm
tip zone / crack depth: 1.7e-04
all assertions hold
```
